# Zero Transverse g Factor of the Gamma-5,6 Doublet of Vanadium in SiC

A neutral vanadium atom on a silicon site of a hexagonal SiC polytype, such as 4H or 6H, has one 3d electron. Its lowest level is a Kramers doublet, and it is tempting to treat it as a spin one-half with $g\approx2$. A field of 1 T perpendicular to the crystal axis would then split it by $2.0023\times57.88\ \mu$eV, or 28 GHz. If the doublet is of type $\Gamma_{5,6}$, that prediction fails completely: the splitting linear in a transverse field is zero. A calculation that returns a very small $g_\perp$ cannot say whether the zero is exact or an accident of its parameters. Symmetry can.

## Setting and conventions

Let $z$ be the threefold axis of the site, whose point group is $C_{3v}$. The zero-field Hamiltonian $H_0$ may contain covalency, spin-orbit coupling and coupling to vibrations, provided that it has the full site symmetry and is invariant under time reversal $\Theta$. A magnetic field adds

$$V=\mu_B\,\mathbf B\cdot\mathbf M, \tag{1}$$

where $\mathbf M$ is the electronic moment operator in Bohr magnetons, with the sign that makes the energy positive for $\mathbf M$ along $\mathbf B$. For a d electron a simple form is $\mathbf M=k\mathbf L+g_e\mathbf S$, with orbital reduction factor $k$. The proof needs less: $\mathbf M$ is an axial vector and changes sign under $\Theta$.

Let $P$ project on a doublet separated from all other levels by much more than the Zeeman energy. Define

$$g_i=\text{difference of the two eigenvalues of }PM_iP. \tag{2}$$

For a free spin this gives $g_e$. The definition fixes the magnitude of $g_i$, not its sign, and concerns the limit $B\to0$. Nuclear moments are excluded.

## The two one-dimensional representations

Let $C$ be the rotation by $2\pi/3$ about $z$, and $s$ the reflection in the $xz$ plane. For an odd number of electrons a full turn gives $-1$, and a reflection is a half-turn times inversion, so

$$C^3=-1,\qquad s^2=-1,\qquad sCs^{-1}=C^{-1}. \tag{3}$$

The last relation holds because a reflection containing the axis reverses the sense of rotation. In a one-dimensional representation $C$ and $s$ are numbers $c$ and $\sigma$. The last relation gives $c=c^{-1}$, hence $c=\pm1$. The first then selects $c=-1$, and the second gives $\sigma=\pm i$:

$$\Gamma_5:\ (c,\sigma)=(-1,+i),\qquad \Gamma_6:\ (c,\sigma)=(-1,-i). \tag{4}$$

The remaining half-integer representation is $\Gamma_4$, the two-dimensional one carried by a bare spin, in which $C$ has eigenvalues $e^{\mp i\pi/3}$.

Time reversal commutes with $C$ and $s$ but conjugates numbers. If $s|5\rangle=i|5\rangle$, then

$$s\,\Theta|5\rangle=\Theta\,s|5\rangle=\Theta\,i|5\rangle=-i\,\Theta|5\rangle . \tag{5}$$

Thus $\Theta|5\rangle$ belongs to $\Gamma_6$ and has the same energy. This pair is the $\Gamma_{5,6}$ Kramers doublet. Since $c=-1$ is real, both members keep that value.

To see where it arises, take an orbital doublet with $C|E_\pm\rangle=e^{\mp2\pi i/3}|E_\pm\rangle$ and spins with $C|\!\uparrow\rangle=e^{-i\pi/3}|\!\uparrow\rangle$, $C|\!\downarrow\rangle=e^{i\pi/3}|\!\downarrow\rangle$. Multiplying the phases gives

$$E_+\!\uparrow,\ E_-\!\downarrow:\ c=-1;\qquad E_+\!\downarrow:\ c=e^{-i\pi/3};\qquad E_-\!\uparrow:\ c=e^{i\pi/3}. \tag{6}$$

The first two states span $\Gamma_{5,6}$, the last two $\Gamma_4$. Spin-orbit coupling separates these doublets.

## The selection rule

The components $(M_x,M_y)$ transform as the two-dimensional representation $E$. For $i,j\in\{5,6\}$, the product $\Gamma_i^*\otimes\Gamma_j$ is one-dimensional. Its value for $C$ is $(-1)(-1)=1$. Its value for $s$ is $(-i)(i)=1$ for $i=j=5$, and likewise for $i=j=6$; it is $(-i)(-i)=-1$ or $(i)(i)=-1$ for $i\ne j$. Hence

$$\Gamma_i^*\otimes\Gamma_i=A_1,\qquad \Gamma_5^*\otimes\Gamma_6=\Gamma_6^*\otimes\Gamma_5=A_2. \tag{7}$$

A matrix element $\langle i|M_{x,y}|j\rangle$ can differ from zero only if $\Gamma_i^*\otimes E\otimes\Gamma_j$ contains $A_1$. But $A_1\otimes E=E$ and $A_2\otimes E=E$, and $E$ is irreducible. All four elements vanish.

The same result follows from the rotation alone. With $\theta=2\pi/3$,

$$CM_xC^{-1}=\cos\theta\,M_x+\sin\theta\,M_y,\qquad CM_yC^{-1}=-\sin\theta\,M_x+\cos\theta\,M_y. \tag{8}$$

Adding $\pm i$ times the second equation to the first gives, for $M_\pm=M_x\pm iM_y$,

$$CM_\pm C^{-1}=e^{\mp2\pi i/3}M_\pm. \tag{9}$$

Let $|a\rangle,|b\rangle$ be any two states of the doublet. Then $C|b\rangle=-|b\rangle$ and $\langle a|C^{-1}=-\langle a|$. Inserting $C^{-1}C$ on both sides of $M_\pm$,

$$\langle a|M_\pm|b\rangle=\langle a|C^{-1}\,(CM_\pm C^{-1})\,C|b\rangle=e^{\mp2\pi i/3}\langle a|M_\pm|b\rangle . \tag{10}$$

The phase is not 1, so the element is zero, and

$$PM_xP=PM_yP=0,\qquad g_\perp=0. \tag{11}$$

No strength of covalency or spin-orbit coupling entered. The mirror is not needed either: a site with only the threefold axis and time reversal protects its $c=-1$ doublet equally.

This generality was tested on the ten d spin-orbitals with 20 random Hamiltonians of each symmetry and random axial moments. The largest transverse eigenvalue difference in the $\Gamma_{5,6}$ doublets was $3\times10^{-14}$ for $C_{3v}$ and $7\times10^{-14}$ for $C_3$, which is rounding error. The median for the $\Gamma_4$ doublets was 0.7 and 1.3.

## What remains allowed

The reflection sends $M_z$ to $-M_z$, so $M_z$ transforms as $A_2$. By (7) its diagonal elements in the basis $|5\rangle,|6\rangle$ vanish and $m=\langle5|M_z|6\rangle$ is free:

$$PM_zP=\begin{pmatrix}0&m\\ m^*&0\end{pmatrix},\qquad g_\parallel=2|m|. \tag{12}$$

In the basis that diagonalizes this matrix the linear Zeeman Hamiltonian is $\tfrac12g_\parallel\mu_BB_z\sigma_z$. An oscillating transverse field has no first-order matrix element in the doublet, and an oscillating $B_z$ is diagonal when the static field lies along $z$. Magnetic-dipole resonance within the doublet is therefore forbidden at this order, as long as nuclear spins are left out; hyperfine coupling relaxes this, as shown below.

For $\Gamma_4$ the phases in (6) allow $M_+$ to take $E_-\!\uparrow$ to $E_+\!\downarrow$: the factor is $(e^{-i\pi/3})^*e^{i\pi/3}e^{-2\pi i/3}=1$. These two states differ in both orbital and spin. Neither $\mathbf L$ nor $\mathbf S$ alone connects them, so $g_\perp$ of $\Gamma_4$ vanishes until spin-orbit coupling mixes in higher orbitals. A small $g_\perp$ can thus occur for $\Gamma_4$ too, but only $\Gamma_{5,6}$ has a zero protected by symmetry.

## A d-shell model

Take

$$H_0=\Delta_c T+D(L_z^2-2)+\lambda\,\mathbf L\cdot\mathbf S, \tag{13}$$

where $T$ projects on the upper, cubic $t_2$ orbitals. The lower cubic $e$ orbitals can mix only values of $m$ with the same phase under $C$, so $|e_+\rangle$ contains $m=-2$ and $m=1$. Along a cubic body diagonal, $L_z^2-2$ is a sum of products $L_iL_j$ with $i\neq j$ and transforms as $T_2$. It has no elements within $e$, because $E\otimes E=A_1+A_2+E$. If $p$ is the weight of $m=-2$, then $4p+(1-p)=2$ and $p=1/3$:

$$|e_+\rangle=\sqrt{\tfrac13}|{-2}\rangle+\eta\sqrt{\tfrac23}|1\rangle,\qquad |t_+\rangle=\sqrt{\tfrac23}|{-2}\rangle-\eta\sqrt{\tfrac13}|1\rangle, \tag{14}$$

with $\eta=\pm1$ set by the choice of axes. Direct multiplication gives

$$\langle e_+|L_z|e_+\rangle=0,\quad \langle t_+|L_z|e_+\rangle=\tfrac{\sqrt2}{3}(-2-1)=-\sqrt2,\quad \langle t_+|L_z^2|e_+\rangle=\tfrac{\sqrt2}{3}(4-1)=\sqrt2. \tag{15}$$

The trigonal field admixes $|t_+\rangle$ with amplitude $-\sqrt2D/\Delta_c$, so

$$\langle L_z\rangle_+=2\left(-\frac{\sqrt2D}{\Delta_c}\right)(-\sqrt2)=\frac{4D}{\Delta_c}, \tag{16}$$

and $\langle L_z\rangle_-$ is its negative. Within a real orbital doublet the one time-odd operator is antisymmetric and transforms as $A_2$; hence $L_x$ and $L_y$ have no elements there. First-order spin-orbit coupling is $\lambda\langle L_z\rangle m_s$, which is $+2\lambda D/\Delta_c$ for $\Gamma_{5,6}$ and $-2\lambda D/\Delta_c$ for $\Gamma_4$. Terms of order $\lambda^2/\Delta_c$ do not separate the doublets: at $D=0$ the lower orbital doublet with spin forms a single four-dimensional irreducible representation of the cubic double group, so these terms shift all four states equally. Therefore

$$\Delta\equiv E(\Gamma_4)-E(\Gamma_{5,6})\simeq-\frac{4\lambda D}{\Delta_c}. \tag{17}$$

Spin-orbit coupling also admixes $|t_+\rangle$. For $E_+\!\uparrow$ the term $\lambda L_zS_z$ gives amplitude $\lambda/(\sqrt2\Delta_c)$, which changes $\langle L_z\rangle$ by $-2\lambda/\Delta_c$. For $E_+\!\downarrow$ the change is $+2\lambda/\Delta_c$. Within $\Gamma_{5,6}$, $M_z$ also connects the two states, with an element of magnitude about $2\sqrt2\,k\lambda/\Delta_c$. It adds in quadrature to the diagonal element and changes $g_\parallel$ only at second order. To first order, doubling $|\langle M_z\rangle|$ gives

$$g_\parallel(\Gamma_{5,6})\simeq g_e+\frac{8kD}{\Delta_c}-\frac{4k\lambda}{\Delta_c},\qquad g_\parallel(\Gamma_4)\simeq g_e-\frac{8kD}{\Delta_c}-\frac{4k\lambda}{\Delta_c}. \tag{18}$$

For the transverse element of $\Gamma_4$, the spin flip comes from $\tfrac12\lambda L_+S_-$ and the moment supplies $kL_+$, in either order. The energy denominator is $-\Delta_c$, so the $M_+$ element is $-(k\lambda/\Delta_c)\langle e_+|L_+^2|e_-\rangle$. Since $L_+^2|{-1}\rangle=6|1\rangle$, the last factor has magnitude $\tfrac23\times6=4$. The $M_x$ element is half that of $M_+$, and $g$ is twice the $M_x$ element:

$$g_{4\perp}\simeq\frac{4k\lambda}{\Delta_c}. \tag{19}$$

Choose round values $\Delta_c=1$ eV, $D=-25$ meV, $\lambda=20$ meV and $k=0.8$. Equation (17) gives 2.0 meV; diagonalization gives 2.12 meV, or 512 GHz, with $\Gamma_{5,6}$ lowest. With $D$ and $\lambda$ both reduced a hundredfold, (17) was tested and holds within 1%. The other estimates compare as follows:

- $g_\parallel(\Gamma_{5,6})$: $2.002-0.160-0.064=1.778$, against 1.769.
- $g_\parallel(\Gamma_4)$: $2.002+0.160-0.064=2.098$, against 2.098.
- $g_{4\perp}$: $0.064$, against 0.058.

The diagonalized $g_\perp$ of $\Gamma_{5,6}$ is $10^{-12}$, zero to rounding.

## Finite transverse field

Equation (11) removes the linear term, not every effect of the field. Let $Q=1-P$ and $R=Q(E_0-H_0)^{-1}Q$. Eliminating the outside component of the wavefunction gives

$$H_{\rm eff}=E_0P+PV\,[E-QH_0Q-QVQ]^{-1}VP. \tag{20}$$

Because $PVP=0$, $E-E_0$ is of second order. Expanding the inverse as $R+RVR+\dots$ yields

$$H_{\rm eff}=E_0P+PVRVP+PVRVRVP+O(B^4). \tag{21}$$

The second-order term is even under $\Theta$. Any such Hermitian operator $X$ is a multiple of the identity in a Kramers doublet. With $|\bar a\rangle=\Theta|a\rangle$, its two diagonal elements agree. Antiunitarity and $\Theta^2=-1$ give $\langle a|X|\bar a\rangle=-\langle a|X|\bar a\rangle=0$. So this term is a common shift.

The third-order term is odd and may split the doublet: three factors $M_+$ acquire the phase $e^{-2\pi i}=1$. The main chain is $E_+\!\uparrow\,\to E_+\!\downarrow\,\to E_-\!\uparrow\,\to E_-\!\downarrow$, with elements close to $g_e/2$, $g_{4\perp}/2$ and $g_e/2$. Hence

$$\delta E_2\simeq-\frac{(g_e\mu_BB)^2}{4\Delta},\qquad \delta_3\simeq\left(\frac{g_e}{2}\right)^2g_{4\perp}\frac{(\mu_BB)^3}{\Delta^2}. \tag{22}$$

At 1 T the shift is estimated as $-383$ MHz; diagonalization gives $-360$ MHz. The splitting estimate is $1.002\times0.0583\times(57.88\ \mu\text{eV})^3/(2119\ \mu\text{eV})^2=2.5\times10^{-3}\ \mu$eV, or 0.61 MHz. Diagonalization gives 0.52 MHz along both $x$ and $y$, so the single-chain estimate is 17% high relative to it. The complete third-order expression in (21) was tested at 0.5 T and agrees within 1%. Between 0.5 and 1 T the fitted power of $B$ is 2.998.

A reduced model shows the main effect of a larger field. Keep the lower orbital doublet, its spin-orbit splitting and the spin Zeeman term, and let $\tau=\pm1$ label $E_\pm$:

$$H_{\rm red}=-\tfrac12\Delta\,\tau\sigma_z+\tfrac12g_e\mu_BB\,\sigma_x,\qquad E=\pm\tfrac12\sqrt{\Delta^2+(g_e\mu_BB)^2}. \tag{23}$$

The energies do not depend on $\tau$, so within this model each remains doubly degenerate at any field. Mixing with the higher orbitals, left out here, lifts that degeneracy; for the lower pair at low field it gives the $B^3$ splitting in (22). For $g_e\mu_BB\gg\Delta$ the two pairs are separated by the ordinary spin splitting $g_e\mu_BB$. This is a separation between pairs, not a recovered $g_\perp$ of the lowest one. Expanding the lower root reproduces $\delta E_2$ in (22).

## Broken symmetry and other corrections

A strain $W$ is even under time reversal, so by itself it cannot split the doublet. Combined with the field it gives

$$PM_x^{\rm eff}P=P(WRM_x+M_xRW)P, \tag{24}$$

which is time-odd and can do so if $W$ breaks the threefold symmetry. Take $W=w(L_x^2-L_y^2)=\tfrac12w(L_+^2+L_-^2)$. Its element between $e_-$ and $e_+$ has magnitude $2w$, by the calculation above (19). The orbital flip may precede or follow the spin flip, and the two paths add:

$$g_\perp\simeq2\times\frac{2\,(2w)(g_e/2)}{\Delta}=g_e\frac{4w}{\Delta}. \tag{25}$$

To leading order, $4w$ is the splitting that strain would give the orbital doublet without spin-orbit coupling. For $w=0.01$ meV, (25) gives 0.038, while diagonalization gives 0.035. At 1 T this is about 490 MHz, nearly a thousand times the splitting proportional to $B^3$ found above.

Misalignment also matters. A field tilted by $0.1^\circ$ out of the transverse plane gives $g_\parallel\mu_BB\sin0.1^\circ$, or 43 MHz at 1 T. The $B^3$ splitting would equal this contribution at a tilt near $0.001^\circ$. A residual linear splitting is therefore not evidence against (11) unless tilt and strain are excluded.

Hyperfine coupling $A\,\mathbf S\cdot\mathbf I$ contributes a cross term with the field. Its electronic part is even under $\Theta$, hence proportional to the identity in the doublet:

$$\delta H\simeq-\frac{g_e\mu_BA}{2\Delta}\,B_xI_x. \tag{26}$$

It changes the apparent nuclear moment but gives no electronic $g_\perp$. For an assumed $A/h=200$ MHz the estimate is $-5.5$ MHz/T, against $-5.3$ MHz/T from the full level sum. There is also a first-order term, $A\,PS_zP\,I_z$. Symmetry leaves the phase of $m$ in (12) free, so $PS_zP$ and $PM_zP$ need not commute; in the model their axes within the doublet differ by $3^\circ$. An oscillating $B_z$ can then drive the doublet in a static field along $z$. For $I=7/2$, the nuclear spin of $^{51}$V, and the same $A$, the largest electron-flip element of $M_z$ is 0.06 at 50 mT and 0.0014 at 1 T.

Vibrations do not spoil the proof if $C$ rotates nuclear displacements as well. Coupling the d shell to a twofold vibration of quantum 50 meV, with a coupling parameter of 2 meV, reduces $\Delta$ from 2.12 to 2.02 meV. It leaves $g_\perp(\Gamma_{5,6})$ at $10^{-12}$, while $g_{4\perp}=0.057$.

## Relation to real centres

Vanadium in SiC emits in the near infrared, roughly around 1.3 $\mu$m, and its ground splitting ranges from tens to hundreds of GHz depending on the lattice site. The model lies at the upper end of that range, and its lowest optical interval, 971 meV or 1277 nm, follows from the chosen $\Delta_c$. Neither number is a prediction, and the sign of $D$ was chosen to put $\Gamma_{5,6}$ lowest. With $D=+25$ meV the lowest doublet is $\Gamma_4$, with $g_\parallel=1.79$ and $g_\perp=0.07$, and $\Gamma_{5,6}$ lies 1.97 meV above it with $g_\parallel=2.10$. A reduced $g_\parallel$ and a small $g_\perp$ therefore do not show which doublet is lowest in a real centre, and the model does not settle that assignment. At 4 K the upper ground doublet holds 0.2% of the population of the two, so any transverse resonance within it is reduced by that small population. At a site with ten times smaller $\Delta$, the strain-induced $g_\perp$ in (25) is ten times larger at fixed $w$. The Zeeman energy $g_e\mu_BB$ at 1 T is then about half of $\Delta$, and the higher-order terms omitted from (21) become noticeable. In real crystals the threefold symmetry assumed here can be broken by nearby defects, surfaces and transverse electric fields. The numerical output gives the remaining levels and values.

## Computed values

```
Times A1 occurs, transverse moment, pairs 55 56 65 66: [0, 0, 0, 0]
Times A1 occurs, axial moment, pairs 55 56 65 66: [0, 1, 1, 0]
Times A1 occurs, transverse moment in Gamma-4: 1
E x spin 1/2 contains Gamma-4, Gamma-5, Gamma-6: [1, 1, 1]
Random C3v: largest transverse gap in Gamma-5,6 = 3.3e-14
Random C3v: median transverse gap in Gamma-4 = 0.736
Random C3: largest transverse gap in Gamma-5,6 = 7.2e-14
Random C3: median transverse gap in Gamma-4 = 1.301
Input cubic splitting = 1.000 eV
Input trigonal parameter D = -25.0 meV
Input spin-orbit constant = 20.0 meV
Input orbital reduction k = 0.80
Free-electron g = 2.00232
Bohr magneton = 57.8838 ueV/T
Doublet 1: Gamma-5,6, energy above ground = 0.0000 meV
Doublet 2: Gamma-4, energy above ground = 2.1187 meV
Doublet 3: Gamma-5,6, energy above ground = 970.8888 meV
Doublet 4: Gamma-4, energy above ground = 985.2821 meV
Doublet 5: Gamma-4, energy above ground = 1056.4324 meV
Ground to doublet 3: wavelength = 1277.0 nm
Ground splitting = 512.3 GHz
Weak-coupling estimate of splitting = 2.0000 meV
Gamma-5,6 ground: g_par = 1.7688
Gamma-5,6 ground: numerical g_perp = 1.0e-12
Gamma-4 upper: g_par = 2.0977
Gamma-4 upper: g_perp = 0.0583
Splitting at 1 T along x = 0.5225 MHz
Field exponent, 0.5 to 1 T along x = 2.9977
Splitting at 1 T along y = 0.5225 MHz
Field exponent, 0.5 to 1 T along y = 2.9977
Common shift at 1 T along x = -360.30 MHz
Splitting at 1 T, field tilted 0.1 deg = 43.20 MHz
Same from g_par alone = 43.21 MHz
Strain parameter w = 0.010 meV
Strained doublet: g along x, diagonalized = 0.03472
Strained doublet: g along x, formula = 0.03472
Input hyperfine constant A/h = 200.0 MHz
Pseudo-nuclear Zeeman coefficient = -5.293 MHz/T
Vibration quantum = 50.0 meV, coupling F = 2.0 meV
Vibronic Gamma-4 minus Gamma-5,6 = 2.0228 meV
Vibronic Gamma-5,6: g_par = 1.7760
Vibronic Gamma-5,6: numerical g_perp = 1.0e-12
Vibronic Gamma-4: g_perp = 0.0572
Upper doublet share at 4.0 K, two doublets = 0.00214
```
